# What spin-orbit coupling costs compared with collinear spin: verification in Python

```python
"""
Result under test: relative to a scalar calculation (N coefficients, n bands),
a spinor calculation (2N coefficients, 2n bands) costs 4 times as much in
Fourier transforms and 8 times as much in dense band-band products, hence
4 + 4 f for these two parts together, where f is the dense fraction of the
scalar cost. Both calculations use general complex arithmetic, without the
savings that inversion combined with time reversal allows.
Collinear spin costs 2. Spin-orbit coupling reduces the symmetry of the bands
in k space only if the crystal is also magnetic. The k-point counts include
operations combined with time reversal.
Symbols: lam = spin-orbit strength, delta = exchange splitting (eV),
m = magnetization direction, k = wave vector times lattice constant.
Operation counts are real additions and multiplications.
"""
import itertools
import time
import numpy as np

rng = np.random.default_rng(7)


# ---------- arithmetic counted while it is executed ----------
class Counted:
    """Complex number that records the real operations spent on it."""
    flops = 0
    __slots__ = ("value",)

    def __init__(self, value):
        self.value = complex(value)

    def __mul__(self, other):
        Counted.flops += 6
        return Counted(self.value * other.value)

    def __add__(self, other):
        Counted.flops += 2
        return Counted(self.value + other.value)

    def __sub__(self, other):
        Counted.flops += 2
        return Counted(self.value - other.value)


def fft_line(x):
    size = len(x)
    if size == 1:
        return x
    even, odd = fft_line(x[::2]), fft_line(x[1::2])
    turned = [Counted(np.exp(-2j * np.pi * q / size)) * odd[q]
              for q in range(size // 2)]
    return ([a + b for a, b in zip(even, turned)]
            + [a - b for a, b in zip(even, turned)])


def fft_grid(values):
    side = values.shape[0]
    grid = np.empty(values.shape, dtype=object)
    for index in np.ndindex(values.shape):
        grid[index] = Counted(values[index])
    for axis in range(3):
        lines = np.moveaxis(grid, axis, -1)
        for i, j in np.ndindex(side, side):
            new_line = fft_line(list(lines[i, j]))
            for q in range(side):
                lines[i, j, q] = new_line[q]
    result = np.empty(values.shape, dtype=complex)
    for index in np.ndindex(values.shape):
        result[index] = grid[index].value
    return result


def product(left, right):
    a = [[Counted(v) for v in row] for row in left]
    b = [[Counted(v) for v in row] for row in right.T]
    out = np.zeros((len(a), len(b)), dtype=complex)
    for i, row in enumerate(a):
        for j, column in enumerate(b):
            total = Counted(0)
            for p, q in zip(row, column):
                total = total + p * q
            out[i, j] = total.value
    return out


def random_complex(*shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)


def small_iteration(bands, components, side=4, waves=27):
    """Two transforms per component, then three dense products."""
    states = random_complex(bands, components, side, side, side)
    Counted.flops = 0
    for b in range(bands):
        for c in range(components):
            forward = fft_grid(states[b, c])
            assert np.allclose(forward, np.fft.fftn(states[b, c]))
            fft_grid(forward)
    transform = Counted.flops
    coef = states.reshape(bands, components, -1)[:, :, :waves]
    coef = coef.reshape(bands, -1)
    h_coef = random_complex(*coef.shape)
    Counted.flops = 0
    overlap = product(coef.conj(), coef.T)
    product(coef.conj(), h_coef.T)
    product(random_complex(bands, bands), coef)
    dense = Counted.flops
    assert np.allclose(overlap, coef.conj() @ coef.T)
    Counted.flops = 0
    product(coef[:max(1, bands // 2)].conj(), coef.T)
    half_overlap = Counted.flops
    return transform, dense, half_overlap


Counted.flops = 0
fft_grid(random_complex(8, 8, 8))
fft_counted = Counted.flops
fft_formula = 5 * 8**3 * np.log2(8**3)
assert abs(fft_counted - fft_formula) < 1e-6

scalar_fft, scalar_dense, _ = small_iteration(4, 1)
spinor_fft, spinor_dense, spinor_half = small_iteration(8, 2)
assert scalar_dense == 3 * 8 * 4**2 * 27
small_f = scalar_dense / (scalar_fft + scalar_dense)
small_ratio = (spinor_fft + spinor_dense) / (scalar_fft + scalar_dense)
fft_ratio = spinor_fft / scalar_fft
dense_ratio = spinor_dense / scalar_dense
half_ratio = spinor_half / (scalar_dense / 3)
assert abs(fft_ratio - 4) < 1e-12 and abs(dense_ratio - 8) < 1e-12
assert abs(small_ratio - (4 + 4 * small_f)) < 1e-12
assert abs(half_ratio - 4) < 1e-12


# ---------- measured time of full dense diagonalization ----------
def diagonalization_time(size, is_complex):
    matrix = random_complex(size, size)
    matrix = matrix + matrix.conj().T
    if not is_complex:
        matrix = matrix.real.copy()
    times = []
    for _ in range(3):
        start = time.process_time()
        np.linalg.eigh(matrix)
        times.append(time.process_time() - start)
    return min(times)


diagonalization_time(100, True)
dim = 400
t_real = diagonalization_time(dim, False)
t_complex = diagonalization_time(dim, True)
t_double = diagonalization_time(2 * dim, True)
# The measured ratio varies with matrix size, machine and run: wide bounds.
assert 4 < t_double / t_complex < 16
assert t_complex > t_real

# ---------- cubic p-orbital model ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
orbital_l = np.zeros((3, 3, 3), dtype=complex)
for a, b, c in itertools.permutations(range(3)):
    sign = np.linalg.det(np.eye(3)[[a, b, c]])
    orbital_l[a, b, c] = -1j * sign
l_dot_s = sum(np.kron(pauli[a], orbital_l[a]) for a in range(3)) / 2
assert np.allclose(np.linalg.eigvalsh(l_dot_s), [-1, -1, .5, .5, .5, .5])

lam, delta = 0.6, 1.0
hop_near, hop_far = (1.0, -0.2), (0.3, -0.1)


def scalar_h(k):
    h = np.zeros((len(k), 3, 3), dtype=complex)
    for r in itertools.product((-1, 0, 1), repeat=3):
        length2 = sum(x * x for x in r)
        if length2 not in (1, 2):
            continue
        sigma, pi_bond = hop_near if length2 == 1 else hop_far
        along = np.outer(r, r) / length2
        bond = sigma * along + pi_bond * (np.eye(3) - along)
        h += np.exp(1j * k @ np.array(r))[:, None, None] * bond
    return h


def spinor_h(k, soc, exchange, m):
    m = np.array(m, dtype=float) / np.linalg.norm(m)
    h = np.zeros((len(k), 6, 6), dtype=complex)
    block = scalar_h(k)
    h[:, :3, :3] = block
    h[:, 3:, 3:] = block
    field = sum(m[a] * np.kron(pauli[a], np.eye(3)) for a in range(3))
    return h + soc * l_dot_s - exchange / 2 * field


test_k = np.array([[0.4, 1.1, 2.0]])
scalar_levels = np.linalg.eigvalsh(scalar_h(test_k)[0])
plain_levels = np.linalg.eigvalsh(spinor_h(test_k, 0, 0, (0, 0, 1))[0])
assert np.allclose(plain_levels, np.repeat(scalar_levels, 2))


def spin_mixing(h):
    """Smallest commutator norm of h with any global spin component."""
    comm = []
    for a in range(3):
        s = np.kron(pauli[a], np.eye(3))
        comm.append(h @ s - s @ h)
    gram = np.array([[np.vdot(x, y).real for y in comm] for x in comm])
    return np.sqrt(max(0.0, np.linalg.eigvalsh(gram)[0]))


mix_collinear = spin_mixing(spinor_h(test_k, 0, delta, (1, 2, 3))[0])
h_soc = spinor_h(test_k, lam, 0, (0, 0, 1))[0]
mix_soc = spin_mixing(h_soc)
assert mix_collinear < 1e-6 and mix_soc > 0.1

# Time reversal with inversion fixes half of the subspace matrix.
half = random_complex(6, 2)
partner = np.vstack([-half[3:].conj(), half[:3].conj()])
both = np.hstack([half, partner])


def structure_error(h):
    sub = both.conj().T @ h @ both
    return max(np.abs(sub[2:, 2:] - sub[:2, :2].conj()).max(),
               np.abs(sub[2:, :2] + sub[:2, 2:].conj()).max())


error_nonmagnetic = structure_error(h_soc)
error_magnetic = structure_error(spinor_h(test_k, lam, delta, (0, 0, 1))[0])
assert error_nonmagnetic < 1e-11 and error_magnetic > 1e-3
soc_levels = np.linalg.eigvalsh(h_soc)
assert np.allclose(soc_levels[::2], soc_levels[1::2])

# ---------- symmetry orbits against distinct computed spectra ----------
mesh = 11
points = np.array(list(itertools.product(range(mesh), repeat=3)))
k_mesh = 2 * np.pi * points / mesh
cubic = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((-1, 1), repeat=3):
        cubic.append((np.diag(signs) @ np.eye(3)[list(order)]).astype(int))


def surviving_operations(m):
    m = np.array(m)
    kept = []
    for r in cubic:
        turned = round(np.linalg.det(r)) * (r @ m)
        if np.array_equal(turned, m):
            kept.append(r)
        elif np.array_equal(turned, -m):
            kept.append(-r)
    return kept


def orbit_count(group):
    weights = np.array([mesh**2, mesh, 1])
    labels = [((points @ r.T) % mesh) @ weights for r in group]
    return len(np.unique(np.min(labels, axis=0)))


def distinct_spectra(soc, exchange, m):
    levels = np.linalg.eigvalsh(spinor_h(k_mesh, soc, exchange, m))
    found = np.empty_like(levels)
    count = 0
    for row in levels:
        known = np.abs(found[:count] - row).max(axis=1) < 1e-8
        if not known.any():
            found[count] = row
            count += 1
    return count


cases = [("no SOC, non-magnetic", 0, 0, (0, 0, 1)),
         ("SOC, non-magnetic", lam, 0, (0, 0, 1)),
         ("no SOC, collinear magnet", 0, delta, (0, 0, 1)),
         ("SOC, m along [001]", lam, delta, (0, 0, 1)),
         ("SOC, m along [111]", lam, delta, (1, 1, 1)),
         ("SOC, m along [110]", lam, delta, (1, 1, 0)),
         ("SOC, m along [123]", lam, delta, (1, 2, 3))]
symmetry_rows = []
for name, soc, exchange, m in cases:
    group = surviving_operations(m) if soc and exchange else cubic
    predicted, computed = orbit_count(group), distinct_spectra(soc, exchange, m)
    assert predicted == computed, (name, predicted, computed)
    symmetry_rows.append((name, len(group), computed))
k_reference = symmetry_rows[2][2]
k_growth = symmetry_rows[3][2] / k_reference

# ---------- worked cost example ----------
grid_per_wave = 48 / np.pi
radius = 12
axis_values = np.arange(-radius, radius + 1)
gx, gy, gz = np.meshgrid(axis_values, axis_values, axis_values)
in_sphere = np.count_nonzero(gx**2 + gy**2 + gz**2 <= radius**2)
# A finite sphere of lattice points differs from its volume by surface terms.
assert abs((4 * radius)**3 / in_sphere / grid_per_wave - 1) < 0.03


def operations(bands, components, waves):
    grid = grid_per_wave * waves
    transform = 2 * bands * components * 5 * grid * np.log2(grid)
    dense = 3 * 8 * bands**2 * components * waves
    return transform, dense


print("COUNTED OPERATIONS")
print(f"8x8x8 transform: counted {fft_counted}, formula {fft_formula:.0f}")
print(f"spinor/scalar, transforms: {fft_ratio:.2f}")
print(f"spinor/scalar, dense products: {dense_ratio:.2f}")
print(f"small test: f = {small_f:.4f}, total ratio = {small_ratio:.4f}")
print(f"half spinor overlap / full complex scalar overlap: {half_ratio:.2f}")
print("MEASURED DIAGONALIZATION TIME")
print(f"real, dimension {dim}: {1e3 * t_real:.1f} ms")
print(f"complex, dimension {dim}: {1e3 * t_complex:.1f} ms")
print(f"complex, dimension {2 * dim}: {1e3 * t_double:.1f} ms")
print(f"doubled complex / complex: {t_double / t_complex:.2f}")
print(f"doubled complex / real: {t_double / t_real:.2f}")
print("P-ORBITAL MODEL")
print(f"lam = {lam} eV, delta = {delta} eV")
print(f"near hoppings sigma, pi = {hop_near} eV")
print(f"far hoppings sigma, pi = {hop_far} eV")
print(f"test k = {test_k[0]} (units of 1/lattice constant)")
print("scalar levels (eV):", np.round(scalar_levels, 4))
print("spinor levels with SOC (eV):", np.round(soc_levels, 4))
print(f"least spin commutator, collinear: {mix_collinear:.4f} eV")
print(f"least spin commutator, SOC: {mix_soc:.4f} eV")
print(f"Kramers block error, non-magnetic: {error_nonmagnetic:.1e} eV")
print(f"Kramers block error, ferromagnetic: {error_magnetic:.3f} eV")
print(f"K POINTS, {mesh}x{mesh}x{mesh} mesh, {len(points)} points")
for name, order, count in symmetry_rows:
    print(f"{name}: {order} operations, {count} distinct k, "
          f"growth {count / k_reference:.2f}, limit {48 / order:.0f}")
print("COST EXAMPLE, 100 plane waves per scalar band")
print(f"grid points per plane wave: {grid_per_wave:.2f}")
for n_bands in (20, 100, 500):
    n_waves = 100 * n_bands
    fft_part, dense_part = operations(n_bands, 1, n_waves)
    scalar_total = fft_part + dense_part
    spinor_total = sum(operations(2 * n_bands, 2, n_waves))
    versus_scalar = spinor_total / scalar_total
    versus_collinear = versus_scalar / 2
    memory = 16 * n_bands * n_waves / 1e6
    print(f"n = {n_bands}, N = {n_waves}: transforms {fft_part:.3e}, "
          f"dense {dense_part:.3e} operations")
    print(f"  f = {dense_part / scalar_total:.3f}, spinor/scalar = "
          f"{versus_scalar:.2f}, spinor/collinear = {versus_collinear:.2f}")
    print(f"  with [001] k growth, spinor/collinear = "
          f"{versus_collinear * k_growth:.2f}")
    print(f"  coefficients per k: scalar {memory:.1f} MB, collinear "
          f"{2 * memory:.1f} MB, spinor {4 * memory:.1f} MB")
print("done: every assertion held")
```

It prints:

```
COUNTED OPERATIONS
8x8x8 transform: counted 23040, formula 23040
spinor/scalar, transforms: 4.00
spinor/scalar, dense products: 8.00
small test: f = 0.4030, total ratio = 5.6119
half spinor overlap / full complex scalar overlap: 4.00
MEASURED DIAGONALIZATION TIME
real, dimension 400: 33.1 ms
complex, dimension 400: 124.6 ms
complex, dimension 800: 1092.7 ms
doubled complex / complex: 8.77
doubled complex / real: 32.99
P-ORBITAL MODEL
lam = 0.6 eV, delta = 1.0 eV
near hoppings sigma, pi = (1.0, -0.2) eV
far hoppings sigma, pi = (0.3, -0.1) eV
test k = [0.4 1.1 2. ] (units of 1/lattice constant)
scalar levels (eV): [-1.9538  1.0484  1.9939]
spinor levels with SOC (eV): [-2.0106 -2.0106  1.0073  1.0073  2.0917  2.0917]
least spin commutator, collinear: 0.0000 eV
least spin commutator, SOC: 1.6971 eV
Kramers block error, non-magnetic: 3.7e-15 eV
Kramers block error, ferromagnetic: 6.512 eV
K POINTS, 11x11x11 mesh, 1331 points
no SOC, non-magnetic: 48 operations, 56 distinct k, growth 1.00, limit 1
SOC, non-magnetic: 48 operations, 56 distinct k, growth 1.00, limit 1
no SOC, collinear magnet: 48 operations, 56 distinct k, growth 1.00, limit 1
SOC, m along [001]: 16 operations, 126 distinct k, growth 2.25, limit 3
SOC, m along [111]: 12 operations, 146 distinct k, growth 2.61, limit 4
SOC, m along [110]: 8 operations, 216 distinct k, growth 3.86, limit 6
SOC, m along [123]: 2 operations, 666 distinct k, growth 11.89, limit 24
COST EXAMPLE, 100 plane waves per scalar band
grid points per plane wave: 15.28
n = 20, N = 2000: transforms 9.106e+07, dense 1.920e+07 operations
  f = 0.174, spinor/scalar = 4.70, spinor/collinear = 2.35
  with [001] k growth, spinor/collinear = 5.28
  coefficients per k: scalar 0.6 MB, collinear 1.3 MB, spinor 2.6 MB
n = 100, N = 10000: transforms 2.631e+09, dense 2.400e+09 operations
  f = 0.477, spinor/scalar = 5.91, spinor/collinear = 2.95
  with [001] k growth, spinor/collinear = 6.65
  coefficients per k: scalar 16.0 MB, collinear 32.0 MB, spinor 64.0 MB
n = 500, N = 50000: transforms 7.465e+10, dense 3.000e+11 operations
  f = 0.801, spinor/scalar = 7.20, spinor/collinear = 3.60
  with [001] k growth, spinor/collinear = 8.10
  coefficients per k: scalar 400.0 MB, collinear 800.0 MB, spinor 1600.0 MB
done: every assertion held
```
